# How Interface Exchange Averages Out over Antiferromagnetic Domains: verification in Python

```python
"""Random-interface estimate of exchange bias.
Result under test: independent site energies +-j on an antiferromagnetic
block of side L average to an rms areal coupling sigma_loc*a/L; choosing
the better Neel state of every block gives the mean sqrt(2/pi)*sigma_loc*a/L.
sigma_loc: local areal exchange energy; a: site spacing; j = sigma_loc*a^2;
N = (L/a)^2: sites per block; S: sum of the site signs in a block;
K, A: anisotropy and stiffness of the antiferromagnet, with energy density
A*|grad theta|^2 + K*sin(theta)^2; M, t: ferromagnet magnetization, thickness.
Areal energies are in J/m^2 unless a name says otherwise.
"""
import itertools
import numpy as np
from math import comb, pi, sqrt, exp, erf
from scipy import constants as const, sparse
from scipy.optimize import minimize
from scipy.stats import binom

rng = np.random.default_rng(12345)
eV, kB = const.e, const.k

# Inputs (SI)
sigma_loc, a, L = 10e-3, 0.4e-9, 40e-9
M, t_F = 1.5e6, 3e-9
K, A, t_AF = 2e5, 1e-11, 8e-9
T_use, T_set = 300.0, 500.0
W, terrace, small_L = 200e-9, 1.6e-9, 10e-9
plus_fraction = 0.51

n_side = round(L / a)
N = n_side**2
j = sigma_loc * a**2
sigma_rms = sigma_loc * a / L
sigma_sel = sqrt(2 / pi) * sigma_rms

# Statistics: complete enumeration of a 16-site interface
patterns = np.array(list(itertools.product((-1, 1), repeat=16)))
sums = patterns.sum(axis=1)
assert abs(np.mean(sums**2) - 16) < 1e-12
assert abs(np.mean(abs(sums)) - 16 * comb(16, 8) / 2**16) < 1e-12

# Full block: sum over the binomial distribution
counts = np.arange(N + 1)
S = 2 * counts - N
prob = binom.pmf(counts, N, 0.5)
rms_sum = sigma_loc * sqrt(np.sum(prob * S**2)) / N
sel_sum = sigma_loc * np.sum(prob * abs(S)) / N
assert abs(rms_sum / sigma_rms - 1) < 1e-8
assert abs(sel_sum / sigma_sel - 1) < 1e-4  # finite N correction is 1/(4N)

# Random lattices of three sizes; 2000 samples give errors near 2 percent
for side in (25, 50, 100):
    means = np.array([(2 * rng.integers(0, 2, (side, side)) - 1).mean()
                      for _ in range(2000)])
    best_energy = np.minimum(-means, means)
    assert abs(means.std() * side - 1) < 0.07
    assert abs(-best_energy.mean() * side / sqrt(2 / pi) - 1) < 0.08

# Devices made of many blocks, with and without selection of the Neel state
blocks = round(W / L)**2
block_mean = (2 * rng.binomial(N, 0.5, (20000, blocks)) - N) / N
unselected_rms = sigma_loc * a / W
device_spread = sigma_rms * sqrt(1 - 2 / pi) * L / W
assert abs(sigma_loc * block_mean.mean(axis=1).std()
           / unselected_rms - 1) < 0.03
selected_devices = sigma_loc * abs(block_mean).mean(axis=1)
assert abs(selected_devices.mean() / sigma_sel - 1) < 0.01
assert abs(selected_devices.std() / device_spread - 1) < 0.03

# Thermal choice between the two Neel states
E_block = j * sqrt(N)
thermal_loss = pi**2 / 24 * (kB * T_set / E_block)**2
thermal_mean = np.sum(prob * S * np.tanh(S * j / (kB * T_set)))
loss_sum = 1 - thermal_mean / np.sum(prob * abs(S))
# S moves in steps of 2, not far below kT/j: a few percent difference
assert abs(loss_sum / thermal_loss - 1) < 0.10

# Terraces with random offsets; cut terraces lower the rms by about 1 percent
m = round(terrace / a)
terrace_means = []
for _ in range(4000):
    cells = 2 * rng.integers(0, 2, (n_side // m + 2,) * 2) - 1
    surface = np.repeat(np.repeat(cells, m, axis=0), m, axis=1)
    ox, oy = rng.integers(0, m, 2)
    terrace_means.append(surface[ox:ox + n_side, oy:oy + n_side].mean())
assert abs(np.std(terrace_means) / (terrace / L) - 1) < 0.06
sigma_terrace = sqrt(2 / pi) * sigma_loc * terrace / L

# Unequal numbers of positive and negative sites
mu = 2 * plus_fraction - 1
width = sqrt((1 - mu**2) / N)
sigma_imbalance = sigma_loc * (
    width * sqrt(2 / pi) * exp(-mu**2 / (2 * width**2))
    + mu * erf(mu / (width * sqrt(2))))
imbalance_sum = sigma_loc * np.sum(
    binom.pmf(counts, N, plus_fraction) * abs(S)) / N
assert abs(imbalance_sum / sigma_imbalance - 1) < 1e-3


# Canting: surface response of a film on a simple cubic lattice
layers = round(t_AF / a)
kappa = K * a**2 / A
ratio = j / (A * a)
chain = np.diag(np.full(layers, 2.0))
chain[0, 0] = chain[-1, -1] = 1.0
chain -= np.eye(layers, k=1) + np.eye(layers, k=-1)


def surface_response(n):
    c = 2 * np.cos(2 * pi * np.arange(n) / n)
    w = (4 - c[:, None] - c[None, :]).ravel()
    matrices = chain + (w + kappa)[:, None, None] * np.eye(layers)
    source = np.zeros((layers, 1))
    source[0] = 1
    return np.linalg.solve(matrices, source)[:, 0, 0].reshape(n, n)


# Nonlinear minimization in real space, ferromagnet at 90 degrees to the axis
n = 20
ring = sparse.lil_matrix((n, n))
for i in range(n):
    ring[i, i] = 2
    ring[i, (i + 1) % n] = ring[i, (i - 1) % n] = -1
one, one_z = sparse.identity(n), sparse.identity(layers)
lap = (sparse.kron(sparse.kron(ring, one), one_z)
       + sparse.kron(sparse.kron(one, ring), one_z)
       + sparse.kron(sparse.kron(one, one), sparse.csr_matrix(chain))).tocsr()
response_small = surface_response(n)
for _ in range(3):
    signs = 2 * rng.integers(0, 2, (n, n)) - 1
    field = np.zeros((n, n, layers))
    field[:, :, 0] = ratio * signs
    field = field.ravel()

    def cant_energy(theta):
        lt = lap @ theta
        value = (theta @ lt + kappa * np.sum(np.sin(theta)**2)
                 - field @ np.sin(theta))
        return value, 2 * lt + kappa * np.sin(2 * theta) - field * np.cos(theta)

    found = minimize(cant_energy, np.zeros(field.size), jac=True,
                     method="L-BFGS-B",
                     options={"maxiter": 2000, "ftol": 1e-12, "gtol": 1e-6})
    power = abs(np.fft.fft2(signs))**2 / n**2
    predicted = -ratio**2 / 4 * np.sum(power * response_small)
    # the formula is quadratic in the angles; the search is not
    assert abs(found.fun / predicted - 1) < 0.06
# Average over random surfaces replaces the power spectrum by one
many = 2 * rng.integers(0, 2, (4000, n, n)) - 1
mean_power = np.mean(abs(np.fft.fft2(many))**2, axis=0) / n**2
assert abs(np.mean(mean_power * response_small)
           / response_small.mean() - 1) < 0.03
response = surface_response(n_side)
C_even = j**2 * response.mean() / (4 * A * a**3)
cant_angle = ratio / 2 * sqrt(np.mean(response**2))


def settle(energy, i):
    """Walk downhill on a grid to the nearest local minimum."""
    while True:
        if i + 1 < len(energy) and energy[i + 1] < energy[i]:
            i += 1
        elif i > 0 and energy[i - 1] < energy[i]:
            i -= 1
        else:
            return i


# Hysteresis loops with the Neel axis held fixed: an even energy term must not
# move the centre. If the axis can tilt, canting is no longer purely even and
# the centre does move.
areal_moment = M * t_F
B_shift = sigma_sel / areal_moment
B_sat = 2 * C_even / areal_moment
phi = np.linspace(0, pi, 1501)
cos_phi, sin2_phi = np.cos(phi), np.sin(phi)**2
B_step = 0.5e-3


def loop_centre(even):
    B_max = 2 * abs(even) / areal_moment + 3 * B_shift
    fields = np.arange(-B_max, B_max, B_step)
    crossings = []
    for sweep, start, sign in ((fields[::-1], 0, 1), (fields, 1500, -1)):
        i = start
        for B in sweep:
            i = settle(even * sin2_phi
                       - (sigma_sel + areal_moment * B) * cos_phi, i)
            if sign * cos_phi[i] < -1e-9:
                crossings.append(B)
                break
    assert len(crossings) == 2
    return sum(crossings) / 2


centre_hard = loop_centre(-C_even)
centre_easy = loop_centre(0.2e-3)
for centre in (centre_hard, centre_easy):
    assert abs(centre + B_shift) < 1.5 * B_step  # limited by the field step

# Does the antiferromagnet return when the ferromagnet turns by 180 degrees?
# Canting is left out here; it raises the stiffness ratio needed for a return.
alpha = np.linspace(-0.5, pi + 0.5, 4001)


def final_neel_angle(stiffness_ratio):
    i = int(np.argmin(abs(alpha)))
    for direction in np.linspace(0, pi, 721):
        i = settle(-np.cos(direction - alpha)
                   + stiffness_ratio * np.sin(alpha)**2, i)
    return alpha[i]


assert abs(final_neel_angle(1.1)) < 0.02
assert abs(final_neel_angle(0.9) - pi) < 0.02


def barrier(sigma, side):
    return K * t_AF * (1 - sigma / (2 * K * t_AF))**2 * side**2


sigma_small = sqrt(2 / pi) * sigma_loc * a / small_L
for sigma, side in ((sigma_sel, L), (sigma_small, small_L)):
    path = sigma * np.cos(phi) + K * t_AF * np.sin(phi)**2
    assert abs((path.max() - path[0]) * side**2
               / barrier(sigma, side) - 1) < 1e-4

# Domain wall in units A = K = 1: minimize a discretized profile
dx = 0.1
x = np.arange(-10, 10 + dx / 2, dx)


def wall_energy(inner):
    theta = np.concatenate(([0], inner, [pi]))
    d = np.diff(theta)
    value = np.sum(d**2) / dx + dx * np.sum(np.sin(theta)**2)
    gradient = 2 * (d[:-1] - d[1:]) / dx + dx * np.sin(2 * inner)
    return value, gradient


wall = minimize(wall_energy, pi * (x[1:-1] + 10) / 20, jac=True,
                method="L-BFGS-B", options={"maxiter": 5000, "maxfun": 10000,
                                            "ftol": 1e-13, "gtol": 1e-7})
assert abs(wall.fun / 4 - 1) < 0.01
assert abs(np.max(np.diff(wall.x)) / dx - 1) < 0.02
sigma_wall = 4 * sqrt(A * K)
wall_width = pi * sqrt(A / K)
grid = rng.integers(0, 2, (400, 400))
unlike = sum(np.mean(grid != np.roll(grid, 1, axis=axis)) for axis in (0, 1))
assert abs(unlike - 1) < 0.02
wall_cost = sigma_wall * t_AF / L


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


mJ = 1e3
to_meV_nm2 = 1e-18 / eV * 1e3
show("Local exchange energy", sigma_loc * mJ, "mJ/m2")
show("Site spacing", a * 1e9, "nm")
show("Block side", L * 1e9, "nm")
show("Sites per block", N, "", 6)
show("Square root of site number", sqrt(N), "")
show("Energy per site j", j / eV, "eV")
show("Block energy j*sqrt(N)", E_block / eV, "eV")
show("Rms block coupling", sigma_rms * mJ, "mJ/m2")
show("Rms block coupling, converted", sigma_rms * to_meV_nm2, "meV/nm2")
show("Selected mean coupling", sigma_sel * mJ, "mJ/m2")
show("Selected mean, converted", sigma_sel * to_meV_nm2, "meV/nm2")
show("Selected mean from binomial sum", sel_sum * mJ, "mJ/m2")
show("Ferromagnet magnetization", M / 1e6, "MA/m")
show("Ferromagnet thickness", t_F * 1e9, "nm")
show("Loop shift with fixed Neel axis, magnitude", B_shift * 1e3, "mT")
show("Followed loop centre, fixed Neel axis, hard even term", centre_hard * 1e3, "mT", 3)
show("Followed loop centre, fixed Neel axis, easy even term", centre_easy * 1e3, "mT", 3)
show("Device side", W * 1e9, "nm")
show("Blocks per device", blocks, "")
show("Unselected device rms", unselected_rms * mJ, "mJ/m2")
show("Selected device spread", device_spread * mJ, "mJ/m2", 3)
show("Relative device spread", 100 * device_spread / sigma_sel, "%", 3)
show("Selection temperature", T_set, "K")
show("Thermal energy at selection", kB * T_set / eV, "eV", 3)
show("Thermal selection loss, formula", 100 * thermal_loss, "%", 2)
show("Thermal selection loss, sum", 100 * loss_sum, "%", 2)
show("Terrace side", terrace * 1e9, "nm")
show("Selected mean with terraces", sigma_terrace * mJ, "mJ/m2", 3)
show("Fraction of positive sites", plus_fraction, "")
show("Selected mean with imbalance", sigma_imbalance * mJ, "mJ/m2", 3)
show("Antiferromagnet thickness", t_AF * 1e9, "nm")
show("Antiferromagnet anisotropy K", K / 1e6, "MJ/m3")
show("Antiferromagnet stiffness A", A * 1e12, "pJ/m")
show("Ratio j/(A*a)", ratio, "", 3)
show("Mean surface response G", response.mean(), "", 3)
show("Canting energy C", C_even * mJ, "mJ/m2", 3)
show("Ratio C/selected mean", C_even / sigma_sel, "", 3)
show("Rms canting angle at 90 degrees", np.degrees(cant_angle), "degrees", 3)
show("Field 2C/(M*t) of even term", B_sat * 1e3, "mT", 3)
show("Wall width", wall_width * 1e9, "nm", 3)
show("Wall energy per wall area", sigma_wall * mJ, "mJ/m2", 3)
show("Wall cost per interface area", wall_cost * mJ, "mJ/m2", 3)
show("Ratio wall cost/selected mean", wall_cost / sigma_sel, "", 3)
show("Anisotropy per area K*t_AF", K * t_AF * mJ, "mJ/m2", 3)
show("Ratio K*t_AF/selected mean", K * t_AF / sigma_sel, "", 3)
show("Temperature of use", T_use, "K")
show("Thermal energy in use", kB * T_use / eV, "eV", 3)
show("Reversal barrier of block without canting", barrier(sigma_sel, L) / eV, "eV", 3)
show("Block barrier/kT without canting", barrier(sigma_sel, L) / (kB * T_use), "", 3)
show("Small grain side", small_L * 1e9, "nm")
show("Selected mean of small grain", sigma_small * mJ, "mJ/m2", 3)
show("Barrier of small grain without canting", barrier(sigma_small, small_L) / eV, "eV", 3)
show("Small grain barrier/kT without canting",
     barrier(sigma_small, small_L) / (kB * T_use), "", 3)
print("every check passed")
```

Output:

```
Local exchange energy: 10 mJ/m2
Site spacing: 0.4 nm
Block side: 40 nm
Sites per block: 10000
Square root of site number: 100
Energy per site j: 0.009986 eV
Block energy j*sqrt(N): 0.9986 eV
Rms block coupling: 0.1 mJ/m2
Rms block coupling, converted: 0.6242 meV/nm2
Selected mean coupling: 0.07979 mJ/m2
Selected mean, converted: 0.498 meV/nm2
Selected mean from binomial sum: 0.07979 mJ/m2
Ferromagnet magnetization: 1.5 MA/m
Ferromagnet thickness: 3 nm
Loop shift with fixed Neel axis, magnitude: 17.73 mT
Followed loop centre, fixed Neel axis, hard even term: -17.7 mT
Followed loop centre, fixed Neel axis, easy even term: -17.8 mT
Device side: 200 nm
Blocks per device: 25
Unselected device rms: 0.02 mJ/m2
Selected device spread: 0.0121 mJ/m2
Relative device spread: 15.1 %
Selection temperature: 500 K
Thermal energy at selection: 0.0431 eV
Thermal selection loss, formula: 0.077 %
Thermal selection loss, sum: 0.073 %
Terrace side: 1.6 nm
Selected mean with terraces: 0.319 mJ/m2
Fraction of positive sites: 0.51
Selected mean with imbalance: 0.202 mJ/m2
Antiferromagnet thickness: 8 nm
Antiferromagnet anisotropy K: 0.2 MJ/m3
Antiferromagnet stiffness A: 10 pJ/m
Ratio j/(A*a): 0.4
Mean surface response G: 0.331
Canting energy C: 0.331 mJ/m2
Ratio C/selected mean: 4.15
Rms canting angle at 90 degrees: 7.52 degrees
Field 2C/(M*t) of even term: 147 mT
Wall width: 22.2 nm
Wall energy per wall area: 5.66 mJ/m2
Wall cost per interface area: 1.13 mJ/m2
Ratio wall cost/selected mean: 14.2
Anisotropy per area K*t_AF: 1.6 mJ/m2
Ratio K*t_AF/selected mean: 20.1
Temperature of use: 300 K
Thermal energy in use: 0.0259 eV
Reversal barrier of block without canting: 15.2 eV
Block barrier/kT without canting: 588
Small grain side: 10 nm
Selected mean of small grain: 0.319 mJ/m2
Barrier of small grain without canting: 0.809 eV
Small grain barrier/kT without canting: 31.3
every check passed
```
